# Annealing temperature for a 60-second detrapping time constant

## Question

I am working on an exercise about bias and light instability in oxide thin-film transistors. After illumination under negative gate bias, charge is trapped near the channel and the threshold voltage is shifted. The device recovers when the charge escapes. The exercise gives a single detrapping barrier of 1.0 eV and an attempt frequency of $10^{13}$ per second, and asks for the annealing temperature at which the recovery time constant is 60 seconds.

I started from

$$\tau=\frac{1}{\nu}\,e^{E/kT}$$

and took the logarithm with the "log" key of my calculator. The temperature came out more than twice as high as the hint says it should be. I have three questions:

1. Where does this formula come from, and how do I solve it correctly for $T$?
2. Is the device recovered after those 60 seconds?
3. How far would the answer move in a real transistor, where surely not everything is so simple?

## Answer

Your starting formula is right. The "log" key gives the base-10 logarithm, but undoing $e^{E/kT}$ takes the natural one. Since $\ln x=2.303\,\log_{10}x$, your denominator was too small by that factor and your temperature too high by the same factor.

### Where the time constant comes from

Picture the trapped charge as coupled to a vibration of frequency $\nu$. In each period it has one chance to cross a barrier of height $E$. I assume that the light and the stress bias are off, that all traps have the same $E$ and $\nu$, that the temperature is constant, and that escaped charge does not return. I also assume that the vibration comes back to thermal equilibrium between attempts, so that each attempt is independent of the last.

For a classical harmonic vibration, the states with energy below $\varepsilon$ fill an ellipse in the plane of position and momentum. Its area is proportional to $\varepsilon$, so equal energy intervals contain equal areas. The probability density of the energy is therefore the Boltzmann factor alone, normalized to one:

$$P(\varepsilon)=\frac{1}{kT}\,e^{-\varepsilon/kT}.$$

The chance that one attempt has enough energy is

$$p=\int_E^\infty P(\varepsilon)\,d\varepsilon=\Big[-e^{-\varepsilon/kT}\Big]_E^\infty=e^{-E/kT}.$$

In a time $t$ there are $\nu t$ attempts, and the charge is still trapped if all of them failed:

$$\frac{n(t)}{n(0)}=(1-p)^{\nu t}=e^{\nu t\ln(1-p)}.$$

For small $p$, $\ln(1-p)=-p-p^2/2-\dots\approx-p$. The relative error of this step is about $p/2$, which is negligible here because $p$ will turn out to be near $10^{-15}$. Hence

$$\frac{n(t)}{n(0)}=e^{-\nu p t}=e^{-t/\tau},\qquad \tau=\frac{1}{\nu p}=\frac{1}{\nu}\,e^{E/kT}.$$

The time constant is thus the time in which the trapped charge falls to $1/e$ of its initial value.

For a carrier emitted into a band, $\nu$ is better read as an effective prefactor than as a literal vibration frequency. The exponential law for $\tau$ keeps the same form.

### Solving for the temperature

Multiply by $\nu$, so that the exponential stands alone:

$$\nu\tau=e^{E/kT}.$$

The left side is a pure number, as the argument of a logarithm must be. The natural logarithm of both sides gives

$$\ln(\nu\tau)=\frac{E}{kT}.$$

Multiplying by $T$ and dividing by $\ln(\nu\tau)$ gives

$$T=\frac{E}{k\ln(\nu\tau)}.$$

Now put in the numbers:

$$\nu\tau=10^{13}\ \mathrm{s^{-1}}\times 60\ \mathrm{s}=6.0\times10^{14},\qquad \ln(\nu\tau)=34.028.$$

With $E$ in eV, use $k=8.6173\times10^{-5}$ eV/K:

$$kT=\frac{1.00\ \mathrm{eV}}{34.028}=0.029388\ \mathrm{eV},$$

$$T=\frac{0.029388\ \mathrm{eV}}{8.6173\times10^{-5}\ \mathrm{eV/K}}\approx 341.0\ \mathrm{K}=67.9\ ^\circ\mathrm{C}.$$

At this temperature $p=1.67\times10^{-15}$. With $10^{13}$ attempts per second, the expected number of successes in 60 s is $6.0\times10^{14}\times1.67\times10^{-15}=1.0$, as it should be after one time constant.

The classical vibration is itself an approximation here, because $h\nu=0.041$ eV is larger than $kT$. Using the quantum partition function of the vibration in transition-state theory lowers the answer by about 1 K if $E$ is measured from the bottom of the well, and raises it by about 6 K if $E$ is measured from the lowest level.

The formula needs $\nu\tau\gg1$, that is, a barrier of many $kT$. If $\tau$ is brought down towards $1/\nu$, the logarithm goes to zero and the formula sends $T$ to infinity. Before that, $p$ is no longer small and the picture of rare escapes has failed. In the other direction, cooling lengthens $\tau$ steeply: at 300 K the same trap has $\tau=6299$ s, or 1.75 h. Warming the film by 41 K thus shortens the time constant by a factor of about 105.

### How sharply the answer is defined

Take the logarithm of the time constant and differentiate at fixed $E$ and $\nu$:

$$\ln\tau=-\ln\nu+\frac{E}{kT},\qquad \frac{d\ln\tau}{dT}=-\frac{E}{kT^2}=-\frac{34.028}{341.0\ \mathrm{K}}=-0.0998\ \mathrm{K^{-1}}.$$

One kelvin changes the time constant by about 10 %. To hold 60 s within 10 %, the film temperature must be right within about 1 K.

The inputs matter in different ways. At fixed $\nu\tau$, $T$ is proportional to $E$. A barrier of 0.95 eV gives 324.0 K, and one of 1.05 eV gives 358.1 K. An error of 5 % in the barrier therefore moves the answer by 17 K.

The attempt frequency enters through its logarithm. With $E$ fixed, $\nu=10^{12}$ per second gives 365.8 K and $\nu=10^{14}$ per second gives 319.4 K. The two steps from 341.0 K are unequal because it is $1/T=(k/E)\ln(\nu\tau)$, not $T$, that is linear in $\ln\nu$. A prefactor known to a factor of ten thus leaves an uncertainty of more than 20 K, so the decimals of 341.0 K describe the exercise and not a device.

### Is the device recovered after 60 seconds?

No. A fraction $e^{-1}=0.368$ of the trapped charge remains. For a thin sheet of trapped charge next to the channel, the threshold shift is proportional to that charge, so a shift of 1 V would still be 0.37 V.

Suppose that only a fraction $f$ may remain after a time $t$. Then

$$e^{-t/\tau}=f\quad\Rightarrow\quad \frac{t}{\tau}=\ln\frac1f\quad\Rightarrow\quad \tau=\frac{t}{\ln(1/f)}.$$

For $f=0.01$ and $t=60$ s this requires $\tau=13.03$ s. The same formula for $T$ then gives

$$T=\frac{E}{k\ln(\nu\times13.03\ \mathrm{s})}=357.1\ \mathrm{K}.$$

So 99 % recovery in a minute takes 16 K more than a one-minute time constant.

### What changes in a real transistor

As a setting, take an amorphous In-Ga-Zn-O transistor with 100 nm of SiO$_2$ as gate insulator and a threshold shift of 1 V in size. These are rough typical values; shifts of several volts also occur. The barrier and the attempt frequency are the round numbers of the exercise, not properties of this material, where the fitted values depend on how the film was made. Recovery in such devices is often stretched out in time rather than a single exponential, and it may involve the neutralization of defects as well as the escape of carriers. The single barrier is therefore the first assumption to question. The estimates below take one effect at a time and keep the other inputs fixed.

**A spread of barriers.** Let the barriers have a Gaussian distribution around 1.0 eV with standard deviation $s=0.03$ eV. With $x=E-1.0$ eV, each time constant is multiplied by $e^{x/kT}$. Completing the square in the average gives

$$\frac{x}{kT}-\frac{x^2}{2s^2}=\frac{s^2}{2(kT)^2}-\frac{(x-s^2/kT)^2}{2s^2},$$

and the last term integrates to the usual Gaussian norm. So

$$\frac{\langle\tau\rangle}{\tau}=\exp\!\left[\frac{s^2}{2(kT)^2}\right]=1.68.$$

Yet the fraction left at 60 s rises only from 0.368 to 0.382, and the temperature for $1/e$ at 60 s only to 341.6 K. For a spread narrow compared with $kT$, the reason can be seen in the surviving fraction at $t=\tau$ as a function of $y=x/kT$, namely $g(y)=\exp(-e^{-y})$. Its derivatives are

$$g'=e^{-y}g,\qquad g''=(e^{-2y}-e^{-y})\,g,$$

so $g''(0)=0$. The linear and cubic terms average to zero by symmetry, and the quadratic term is absent, so for a narrow spread the change starts at fourth order. Here $s$ is about equal to $kT$, which is not narrow, so the expansion makes a small change plausible but does not give its size. The values above come from the full numerical average. The tail is another matter: after 300 s, 7.4 % of the charge is left instead of 0.67 %. A match at 60 s is therefore no evidence for a single barrier.

**The prefactor.** For emission into a band, detailed balance makes the prefactor proportional to the thermal velocity times the effective density of states. These grow as $T^{1/2}$ and $T^{3/2}$, so with a constant capture cross-section $\nu\propto T^2$. If $\nu=10^{13}$ per second at 300 K, the answer becomes 338.6 K.

**Retrapping.** If a fraction $r$ of the escaped carriers is quickly caught again, only $1-r$ of the escapes count. The rate becomes $(1-r)/\tau$, which is the same as replacing $\nu$ by $(1-r)\nu$. For $r=0.5$ the temperature must rise to 348.1 K.

**Warm-up.** Suppose the film starts at 300 K and approaches 341.0 K exponentially with a time constant of 10 s. The rate now changes with time, so $t/\tau$ in the exponent is replaced by $\int_0^t dt'/\tau(T(t'))$. After 60 s a fraction 0.514 remains instead of 0.368. The slow start has cost the equivalent of 20 s at the full temperature, twice the thermal time constant, because the rate depends so steeply on $T$.

**The electric field.** This can be the largest correction of those estimated here. A sheet of $N$ charges per area at the interface shifts the threshold by $\Delta V=qNd/\epsilon$, where $d$ is the insulator thickness and $\epsilon$ its permittivity. With relative permittivity 3.9,

$$N=\frac{\epsilon\,\Delta V}{qd}=2.2\times10^{11}\ \mathrm{cm^{-2}}.$$

If all the compensating charge sits on one side of the sheet, the field on that side is

$$F=\frac{qN}{\epsilon}=\frac{\Delta V}{d}=0.10\ \mathrm{MV/cm}.$$

This is an upper estimate for the average field of the sheet. The charges are discrete. If they are placed at random, the nearest neighbour is on average about 11 nm away, and for roughly a quarter of the traps the neighbours alone produce a field along the sheet above 0.10 MV/cm. The average is far below the breakdown field of good SiO$_2$, roughly 10 MV/cm.

What the field does depends on the trap. If the emptied trap is neutral, as when a hole leaves a trap that was positive while occupied, no Coulomb attraction pulls the carrier back and the lowering derived next is absent. If the emptied trap has the opposite charge to the carrier, the potential energy along the field is

$$U(r)=-\frac{q^2}{4\pi\epsilon r}-qFr.$$

Here I assume the same field, whatever charges produce it. The top of the barrier is where

$$\frac{dU}{dr}=\frac{q^2}{4\pi\epsilon r^2}-qF=0\quad\Rightarrow\quad r_0=\sqrt{\frac{q}{4\pi\epsilon F}}=6.1\ \mathrm{nm}.$$

At this point both terms of $U$ are equal to $-qFr_0$, so the barrier is lowered by

$$\Delta E=2qFr_0=\sqrt{\frac{q^3F}{\pi\epsilon}}=0.122\ \mathrm{eV}.$$

This is the Poole-Frenkel lowering. If 1.0 eV is the barrier without field, the effective barrier is 0.878 eV and a 60 s time constant is reached at 299.6 K, which is 41 K lower. This counts every attempt as directed along the field. If the attempts go equally in all directions, the lowering at an angle $\theta$ to the field is only $\Delta E\sqrt{\cos\theta}$ in the forward half. With no lowering in the backward half, averaging the rate gives about 315 K, a shift of about 26 K. The permittivity also matters: 3.9 is the static value, and if the carrier leaves too quickly for the lattice to respond, the electronic value of about 2.15 applies and $\Delta E$ rises to about 0.16 eV. If 1.0 eV was measured with this field present, the lowering is already included and must not be subtracted again. Should the field decay as charge escapes, the barrier rises during the recovery, which then slows down and is no longer exponential.

**Tunnelling.** A carrier need not reach the top of the barrier. Without the Coulomb term, the field makes the barrier triangular. A carrier at an energy $\varepsilon$ below the top must cross a width $\varepsilon/qF$, and the tunnelling exponent is

$$S(\varepsilon)=\frac{2}{\hbar}\int_0^{\varepsilon/qF}\!\sqrt{2m(\varepsilon-qFx)}\;dx=\frac{4\sqrt{2m}\,\varepsilon^{3/2}}{3\hbar qF}.$$

The integral follows from the substitution $u=\varepsilon-qFx$, which turns it into $\frac{1}{qF}\int_0^\varepsilon\sqrt{2mu}\,du$.

For $m$ equal to half the electron mass, tunnelling straight from the trap level through this triangle has $S(E)=483$, because the triangle is 100 nm wide there. That path is negligible beside $p\approx10^{-15}$. A trap very close to the channel has another path: if the channel offers states at the trap energy, the carrier can cross to them directly. For a rectangular barrier of 1 eV and the same mass, the tunnelling factor equals $p$ at a distance of about 4.7 nm, so for closer traps this path can be faster than thermal escape.

Within the triangle, $S$ is small close to the top, so tunnelling there has to be considered. Compared with passage over the top, an energy $\varepsilon$ below it is more probable by $e^{\varepsilon/kT}$ and is penalized by $e^{-S(\varepsilon)}$. If $e^{-S}$ is used all the way to the top, and every carrier above the top escapes, the rate is multiplied by

$$1+\int_0^E e^{\varepsilon/kT-S(\varepsilon)}\,\frac{d\varepsilon}{kT}=1.76$$

at 341.0 K. Solving again for a 60 s time constant gives 335.4 K. This is only a rough indication. Most of the integral comes from energies where $S<1$, and there $e^{-S}$ is not a reliable transmission. Reflection of carriers above the top is also left out. Solving the wave equation for the same triangle with an abrupt edge at a flat well 1 eV deep gives a factor of about 0.77 instead of 1.76. If the edge instead rises linearly over 3 nm, less is reflected and the same calculation gives about 1.25. So even the sign of the correction depends on the shape of the barrier. This estimate and the Poole-Frenkel one use different barrier shapes, so their shifts should not simply be added.

For the exercise as posed, with one fixed barrier and one fixed attempt frequency, the answer is 341 K, or 68 °C. For a device, measure the recovery at several temperatures with the bias held at the value intended for the anneal. If each curve is close to a single exponential, a plot of $\ln\tau$ against $1/T$ has slope $E/k$ and intercept $-\ln\nu$, as long as $E$ and $\nu$ do not vary over the range. If $\nu\propto T^2$, as estimated above for emission into a band, plot $\ln(\tau T^2)$ instead to obtain the slope $E/k$; the plain plot would give a barrier too high by about $2kT$, or 0.06 eV. The numerical output below lists the main values used here.

## Calculated quantities

```
Boltzmann constant: 8.617333e-05 eV/K
barrier: 1.00 eV
attempt frequency: 1.0e+13 1/s
wanted time constant: 60 s
nu*tau: 6.0e+14
ln(nu*tau): 34.0280
annealing temperature: 341.03 K
annealing temperature: 67.9 deg C
same, from counted attempts: 341.03 K
kT at that temperature: 0.02939 eV
escape chance per attempt: 1.667e-15
time constant at 341 K: 60.17 s
time constant at 300 K: 6299 s
time constant at 300 K: 1.75 h
d ln(tau)/dT: -0.0998 1/K
fraction left after 60 s: 0.3679
tau for 1 % left after 60 s: 13.03 s
temperature for 1 % left after 60 s: 357.1 K
T if barrier is 0.95 eV: 324.0 K
T if barrier is 1.05 eV: 358.1 K
T if attempt frequency is 1e+12 1/s: 365.8 K
T if attempt frequency is 1e+14 1/s: 319.4 K
barrier spread (standard deviation): 0.030 eV
spread: mean tau / single tau: 1.684
spread: fraction left at 60 s: 0.3824
spread: fraction left at 300 s: 0.0743
single barrier: fraction left at 300 s: 0.0067
spread: T for 1/e left at 60 s: 341.6 K
T if nu grows as T^2 from 300 K: 338.6 K
recaught fraction: 0.50
T with retrapping: 348.1 K
warm-up time constant: 10 s
warm-up: fraction left at 60 s: 0.5140
warm-up: annealing time lost: 20.1 s
threshold shift (size): 1.0 V
insulator thickness: 100 nm
insulator relative permittivity: 3.9
trapped sheet density: 2.16e+11 1/cm2
field beside sheet, upper estimate: 0.10 MV/cm
Poole-Frenkel lowering: 0.122 eV
distance of barrier top from trap: 6.08 nm
T with Poole-Frenkel lowering: 299.6 K
tunnelling mass: 0.50 electron masses
direct tunnelling exponent S(E): 483
assisted tunnelling rate factor at T: 1.76
T with assisted tunnelling: 335.4 K
```
